# What an MgF2 window leaves out of argon-plasma photon damage

**Q.** I want to know how much of the damage to a porous low-k film in an argon plasma comes from light. I expose one sample openly and another beneath a magnesium fluoride window, for the same time. The window stops ions, electrons and metastable atoms but is transparent in the vacuum ultraviolet. So the covered sample shows the photon damage, and the difference between the two is the particle damage. What could be wrong with that?

**A.** The window does stop the particles. The doubtful word is "transparent". Which wavelengths does your plasma emit most strongly, and where does the window stop transmitting?

**Q.** Argon has strong resonance lines near 104.8 and 106.7 nm. The window is good down to roughly 115 nm.

**A.** Then compare energies. With $E=hc/\lambda$ and $hc\approx1239.8$ eV nm, the lines lie at 11.83 and 11.62 eV. The 115 nm edge lies at 10.78 eV. Both lines are on the absorbing side, the nearer one by 0.84 eV. Your covered sample receives the longer-wavelength light and misses the resonance light.

**Q.** An edge is not a wall. Perhaps enough resonance light leaks through.

**A.** Let us see how soft the edge would have to be. Take 115 nm as the wavelength at which 1 mm of the crystal transmits 10%, apart from reflection. Describe the absorption near it by an exponential tail with energy scale $E_u$. For thickness $t$, the optical depth and internal transmission are

$$A(E)=\ln(10)\,\frac{t}{1\ \text{mm}}\,\exp\!\left(\frac{E-E_c}{E_u}\right),\qquad T=e^{-A},$$

where $E_c=10.78$ eV. At $E=E_c$ and $t=1$ mm this gives $T=e^{-\ln10}=0.1$, as it should.

Suppose that 0.1% of the 106.7 nm line gets through 1 mm. Then $A=\ln1000=3\ln10$, so the exponential must equal 3, and

$$E_u=\frac{0.839\ \text{eV}}{\ln3}=0.76\ \text{eV}.$$

With a tail that gentle, the edge would be very broad. Transmission falls from 90% to 10% as $A$ rises from 0.105 to 2.30, a factor of about 22, and this would take $E_u\ln22\approx2.4$ eV. I shall use $E_u=0.10$ eV, which gives an optical depth of about $10^4$ at 106.7 nm. That number should not be taken literally, because a real absorption coefficient stops rising exponentially once the strong absorption band is reached. The conclusion needs far less: an optical depth of 7 already removes 99.9% of the light. In a test over tail energies from 0.05 to 0.3 eV and thicknesses from 0.5 to 5 mm, both lines stayed below 0.1% transmission in every case.

**Q.** Could I use a thinner window, or cool it so that the edge moves to shorter wavelength?

**A.** With the 0.10 eV tail, 10% transmission at 106.7 nm would require a thickness of about 230 nm, which is a thin film and not a free-standing window of the usual kind. This thickness inherits the uncertainty of the extrapolated tail: it becomes about 15 µm for a 0.2 eV tail and about 60 µm for a 0.3 eV tail. A thinned window would therefore have to be measured at the two lines before it is trusted either to block or to pass them. As for cooling, a rough edge shift of 1 meV/K over 300 K gives 0.3 eV, less than the 0.84 eV needed to bring the 10% point to the line.

**Q.** All right, the lines are blocked. But the covered film is still damaged by light. Why should a missing pair of lines matter so much?

**A.** That depends on how many photons are missing and what they do in the film, so we need a damage law. Let $N(x)$ be the density of intact methyl bonds at depth $x$, with initial value $N_0$. Light of flux $\phi$ enters at normal incidence, and the film has absorption coefficient $\alpha$. The flux at depth $x$ is $\phi e^{-\alpha x}$, so the number of photons absorbed per unit volume and time is $\alpha\phi e^{-\alpha x}$.

Suppose that each absorption at an intact site breaks its bond with probability $\eta$. Suppose also that a damaged site continues to absorb but has no second methyl bond to lose. The fraction of absorptions at intact sites is then $N/N_0$, and

$$\frac{dN}{dt}=-\eta\,\alpha\phi e^{-\alpha x}\frac{N}{N_0}
=-\sigma\phi e^{-\alpha x}N,\qquad
\sigma=\frac{\eta\alpha}{N_0}.$$

The quantity $\sigma$ has the unit of area and is the scission cross-section. Since $\alpha$ is held fixed, integration over time gives $N=N_0\exp(-\sigma F e^{-\alpha x})$, where the fluence $F$ is the flux multiplied by the exposure time.

Different lines add their rates, so their doses add in the exponent. Particles add another rate. I represent it by a surface dose $P$ that decays over a short range $r$:

$$S(x)=\sum_i\sigma_iF_iT_ie^{-\alpha_ix}+Pe^{-x/r},\qquad N=N_0e^{-S}.$$

In the open exposure all $T_i=1$. Beneath the window $P=0$ and $T_i$ is the window transmission. The loss per film area, for film thickness $d$, is

$$L=N_0\int_0^d\left[1-e^{-S(x)}\right]dx.$$

**Q.** Can that integral be understood without a computer?

**A.** For lines that share one value of $\alpha$, yes. Call their combined surface dose $s$, and set $u=se^{-\alpha x}$. Then $du=-\alpha u\,dx$, so $dx=-du/(\alpha u)$. As $x$ runs from 0 to $d$, $u$ falls from $s$ to $se^{-\alpha d}$. Reversing the limits removes the minus sign:

$$L=\frac{N_0}{\alpha}\int_{se^{-\alpha d}}^{s}\frac{1-e^{-u}}{u}\,du
=\frac{N_0}{\alpha}\left[\operatorname{Ein}(s)-\operatorname{Ein}(se^{-\alpha d})\right],$$

with $\operatorname{Ein}(z)=\int_0^z(1-e^{-u})u^{-1}du$.

For small $z$ the integrand is close to 1, so $\operatorname{Ein}(z)\approx z$. Substituting $s=\eta\alpha F/N_0$ gives

$$L\approx\frac{N_0}{\alpha}\,s\left(1-e^{-\alpha d}\right)
=\eta F\left(1-e^{-\alpha d}\right).$$

This is the number of absorbed photons times the scission yield. At large dose in a thick film, $\operatorname{Ein}(s)\approx\ln s+0.577$. The surface is then exhausted, and the loss grows only logarithmically as the damaged region moves inward.

**Q.** Put in numbers for a low-k film.

**A.** Take a 200 nm porous organosilicate film with $N_0=10^{22}$ cm$^{-3}$, exposed for 300 s. Each resonance line brings $10^{15}$ photons cm$^{-2}$ s$^{-1}$ and has an absorption depth $1/\alpha$ of 25 nm. For the light that passes the window, take two weak impurity lines at 121.6 and 130.4 nm. Each has a flux of $5\times10^{13}$ cm$^{-2}$ s$^{-1}$, and their absorption depths are 40 and 60 nm. All four lines have $\eta=0.05$, so the resonance photons are not favoured by a higher yield. For particles take $P=1$ and $r=5$ nm.

The cross-section for each resonance line is

$$\sigma=\frac{0.05}{(25\times10^{-7}\ \text{cm})(10^{22}\ \text{cm}^{-3})}
=2\times10^{-18}\ \text{cm}^2.$$

Their combined fluence is $2\times10^{15}\times300=6\times10^{17}$ cm$^{-2}$, so $s=1.2$. The closed formula gives a resonance-only loss of $2.29\times10^{16}$ cm$^{-2}$. Integrating the rate equation in time gives the same value to the digits shown. The low-dose formula would give about $0.05\times6\times10^{17}=3.0\times10^{16}$ cm$^{-2}$. The lower true value shows that some photons arrive where the bonds are already broken.

Beneath the window, each impurity line has a fluence of $1.5\times10^{16}$ cm$^{-2}$. The internal transmissions are 0.993 and 1.00, and the film absorbs fractions $1-e^{-5}=0.993$ and $1-e^{-10/3}=0.964$. The low-dose estimate is therefore

$$L_{\text{window}}\approx0.05(1.5\times10^{16})
[(0.993)(0.993)+0.964]
\approx1.46\times10^{15}\ \text{cm}^{-2}.$$

The full integral gives $1.45\times10^{15}$ cm$^{-2}$.

**Q.** And if all the light reached the film, with no particles?

**A.** The loss would be $L_{\text{photon}}=2.40\times10^{16}$ cm$^{-2}$. The covered sample catches 6% of it. Nothing in the covered measurement announces the other 94%.

**Q.** What would my subtraction say?

**A.** The open loss, with light and particles together, is $2.54\times10^{16}$ cm$^{-2}$. You would assign $1.45/25.4=5.7\%$ of it to photons and the rest to particles. But the difference contains two contributions:

$$L_{\text{open}}-L_{\text{window}}
=\left(L_{\text{photon}}-L_{\text{window}}\right)
+\left(L_{\text{open}}-L_{\text{photon}}\right).$$

I have added and subtracted $L_{\text{photon}}$. The first bracket is the photon damage lost through blocking. The second is the damage that particles add to a film already receiving all the light. In units of $10^{15}$ cm$^{-2}$, the numbers are

$$23.99=22.51+1.48.$$

So, with photons counted first, 94% of what you called particle damage is blocked-photon damage in this example. With particles counted first, the share would be 84%.

**Q.** Then the particles do only $1.48\times10^{15}$ cm$^{-2}$ of damage?

**A.** That is what they add after the light has been counted. Acting alone, they would cause $3.98\times10^{15}$ cm$^{-2}$. The values differ because particles and photons compete for the same bonds near the surface, and a bond can be lost once. The photon-only and particle-only losses therefore sum to more than the open loss.

The photon share has no unique value when the two overlap. Counting photons first gives $L_{\text{photon}}/L_{\text{open}}=94\%$. Counting particles first gives $(L_{\text{open}}-L_{\text{particle}})/L_{\text{open}}=84\%$. Either order is far from 5.7%.

I also checked the dose law by letting individual photons and particles strike discrete bonds at random. The losses were $2.398\times10^{16}$ for all light, $1.461\times10^{15}$ beneath the window and $2.552\times10^{16}$ cm$^{-2}$ in the open case. The corresponding integrals are $2.396\times10^{16}$, $1.452\times10^{15}$ and $2.544\times10^{16}$ cm$^{-2}$, so the differences are below 1%. This is within the counting noise of the random sampling, which is about 0.25% for the two large losses and 1.3% for the covered sample.

**Q.** You chose a plasma with strong resonance light. Maybe in mine the particles really do cause the difference.

**A.** They may. Remove the resonance lines from the model and keep everything else fixed. Open minus covered is then $3.88\times10^{15}$ cm$^{-2}$, against a particle-only loss of $3.98\times10^{15}$ cm$^{-2}$. The subtraction is low by under 3%, mainly because the weak transmitted light has already broken a few of the bonds near the surface. Your method is sound in that case. The trouble is that your two measurements do not tell you whether you are in it.

**Q.** Surely a large difference tells me something.

**A.** It tells you that something was removed by the window. Consider a second plasma with no resonance light but a particle dose of 76 instead of 1. Keep the particle range and the impurity light unchanged. Its open loss equals that of the first plasma, and so does its covered loss. One difference is mostly blocked light, and the other is particle damage. No treatment of those two totals alone can distinguish them.

You might reject a dose of 76 because you know the ion flux and its damage cross-section. That would be a good argument, but it uses a third piece of information.

**Q.** Would a depth profile help?

**A.** In this model it would. At 40 nm the first plasma has broken 23% of the bonds, and the second 4%. Resonance light with a 25 nm absorption depth still has $e^{-1.6}\approx20\%$ of its surface intensity there. The particle dose has fallen by $e^{-8}$. The distinction depends on particles having the shorter range. If reactive species diffuse far through connected pores, their profile can resemble that of light, and the test loses its force.

A more direct method is to expose the film to the resonance wavelengths without plasma particles, at a measured fluence, for instance with a monochromatic source and no absorbing window between source and film. That measures the missing photon response.

**Q.** What about lithium fluoride? It transmits to shorter wavelengths.

**A.** It helps, but it is a partial filter here. Give a 1 mm LiF window a 10% point at 105 nm and the same 0.10 eV tail. The model then transmits 5.6% at 104.8 nm and 70% at 106.7 nm, and the covered film shows 48% of the full photon loss. These transmissions follow from the assumed edge and are very sensitive to it. For a real window they must be measured at the two lines, preferably before and after exposure.

Nor can you simply divide the damage by the transmission. The mean transmission of the two equal resonance fluxes is 38%, yet 48% of the photon loss appears. The impurity lines contribute a little, and the weaker resonance dose wastes fewer photons on bonds already broken. The correction has to be made to the dose inside the exponent, line by line.

**Q.** Is there a plasma for which MgF2 catches nearly all the photon damage even though resonance light is present?

**A.** Yes, if longer-wavelength damage dominates. With the resonance fluxes, yields and exposure time held fixed, both impurity fluxes must rise by a factor of about 69 before the covered sample shows 90% of the photon-only loss. Each impurity line then has a flux near $3.4\times10^{15}$ cm$^{-2}$ s$^{-1}$, more than either resonance line.

At low dose the required factor would be larger. Both losses are then proportional to fluence, so only their ratio matters. At the fluences above, the low-dose formula gives $3.0\times10^{16}$ cm$^{-2}$ for the resonance lines and $1.46\times10^{15}$ cm$^{-2}$ for the transmitted light. If the slight window absorption at 121.6 nm is neglected, 90% capture means making the latter nine times the former, which takes a factor of $9\times30/1.46\approx185$. Including that absorption raises it to about 190. At the higher dose, the impurity light breaks many bonds that the resonance light would otherwise have broken. The window result then comes close to the total partly through saturation, which is not evidence that the resonance photons are harmless.

**Q.** How near is this to a real process?

**A.** The film thickness and the bond density's order of magnitude suit a porous organosilicate dielectric. The resonance flux is a rough value for a low-pressure inductively coupled argon plasma, where it can differ by a factor of ten or more with power, pressure and geometry. Five minutes is long for many process steps, though reasonable for a damage study. The scission yield and the 20:1 ratio of resonance to impurity flux are the least transferable choices. At low dose the ratio largely sets the fraction caught by the window. At higher dose saturation matters too: with all four fluxes ten times larger and their ratio unchanged, the fraction rises from 6% to 17%. Both the ratio and the absolute fluxes should therefore be measured for the reactor in question.

Real plasma light also arrives over many angles. For diffuse light of the same total fluence, with refraction at the film surface neglected, the photon-only loss falls by 12%, because more absorption is concentrated near the surface. The fraction caught beneath MgF2 changes from 6% to 7%. Refraction bends the rays toward the normal and shrinks both changes: for a film index of 1.3 to 1.6 the loss falls by only 5% to 3%, and the fraction caught stays near 6%. Reflection, contamination or ageing of the window can matter more to the covered sample: halving its transmission at every wavelength halves the covered loss. Raising the film absorption by 30% at all four lines, with the yield per absorbed photon fixed, lowers the photon-only loss by 7%. Doubling the particle dose raises the open loss by 4%. None of these changes restores the missing lines.

There is one effect that the last figure does not bound. Ions and photons together may open reaction paths that neither opens alone. Such synergy would add a third contribution to the open-minus-covered difference, and separating it would require exposures with each agent alone and with both.

**Q.** My samples also charge up. Does the window at least separate photon charging from plasma charging?

**A.** It changes both. It removes the plasma's electron and ion currents, and it also removes the most energetic photons. Suppose that photoemission from the film needs roughly 9 eV, with the substrate and surrounding surfaces grounded and no plasma current to the film. Neglect also any electrons that the light releases from the surrounding surfaces and that reach the film. As electrons leave, the surface becomes positive. Emission to the surroundings stops when the surface potential, in volts, equals the largest photoelectron kinetic energy in electronvolts. That limit is $11.8-9\approx2.8$ V for the 104.8 nm line, but $10.2-9\approx1.2$ V for the 121.6 nm line that passes the window. The second value also assumes that the insulating window collects no significant charge of its own. If the surroundings do supply photoelectrons, the film can be less positive than these limits, or even negative.

Across 200 nm, 2.8 V gives a mean field of 0.14 MV/cm. With relative permittivity 2.5, the surface charge is

$$Q=\epsilon_0\epsilon_r\mathcal E
=(8.85\times10^{-14}\ \text{F/cm})(2.5)(1.4\times10^5\ \text{V/cm})
\approx0.03\ \mu\text{C/cm}^2.$$

The field is about 3% of a rough 5 MV/cm breakdown field, so under these assumptions the charging does not threaten breakdown. The estimate does not limit charging in an open, biased or nonuniform plasma, where particle currents can set much larger potentials.

**Q.** So what may I conclude from the covered sample I already have?

**A.** If heating alone does no damage and no reactive neutrals reach the film around the window, you may say that the transmitted light alone caused that much damage. Provided that the emission and exposure time were the same, and that the added light only breaks further bonds, this is a lower bound on the loss that the full plasma spectrum would cause without particles. You may not call the remainder particle damage until you have shown that the blocked lines contribute little. For that you need their flux at the film and the film's response to them, or an exposure that admits them while excluding particles. The numerical output below lists the values used in this example.

## Values computed for the example and the checks

```
Line 104.8 nm: 11.831 eV, flux 1.0e+15 /cm2/s, film depth 25 nm
Line 106.7 nm: 11.620 eV, flux 1.0e+15 /cm2/s, film depth 25 nm
Line 121.6 nm: 10.196 eV, flux 5.0e+13 /cm2/s, film depth 40 nm
Line 130.4 nm: 9.508 eV, flux 5.0e+13 /cm2/s, film depth 60 nm
MgF2 edge: 115 nm = 10.781 eV (10% through 1 mm)
Window tail energy: 0.1 eV
106.7 nm line above edge: 0.8387 eV
MgF2 optical depth at 104.8 nm: 8.305e+04
MgF2 optical depth at 106.7 nm: 1.01e+04
MgF2 internal transmission at 121.6 nm: 0.9934
MgF2 internal transmission at 130.4 nm: 1
Tail energy needed for 0.1% at 106.7 nm: 0.7634 eV
Thickness for 10% at 106.7 nm: 227.9 nm
Exposure time: 300 s
Film thickness: 200 nm
Initial bond density: 1e+22 /cm3
Scissions per absorbed photon: 0.05
Particle surface dose: 1
Particle range: 5 nm
Resonance cross-section per line: 2e-18 cm2
Combined resonance surface dose: 1.2
Resonance-only loss, closed formula: 2.294e+16 /cm2
Resonance-only loss, kinetics: 2.294e+16 /cm2
Photon-only loss: 2.396e+16 /cm2
Photon-only loss, random hits: 2.398e+16 /cm2
Loss under MgF2: 1.452e+15 /cm2
Loss under MgF2, random hits: 1.461e+15 /cm2
Particle-only loss: 3.983e+15 /cm2
Open loss: 2.544e+16 /cm2
Open loss, random hits: 2.552e+16 /cm2
Open minus MgF2 loss: 2.399e+16 /cm2
Blocked-photon part of difference: 2.251e+16 /cm2
Added-particle part of difference: 1.481e+15 /cm2
Blocked-photon share of difference: 93.83 %
Naive photon share of open loss: 5.707 %
Photon share, particles counted first: 84.34 %
Photon share, photons counted first: 94.18 %
Photon loss caught under MgF2: 6.06 %
No-resonance control difference: 3.878e+15 /cm2
Other plasma: particle dose for same totals: 76.39
Broken fraction at 40 nm, first plasma: 22.58 %
Broken fraction at 40 nm, other plasma: 3.819 %
Long-wave flux factor for 90% caught: 68.81
Model LiF edge 105 nm; transmission at 104.8, 106.7 nm: 5.59, 70.41 %
Photon loss caught under model LiF: 47.88 %
Diffuse light: photon-loss change: -12.26 %
Diffuse light: loss caught under MgF2: 6.974 %
Half window transmission: covered-loss change: -49.81 %
Film absorption x1.3: photon-loss change: -6.647 %
Particle dose x2: open-loss change: 4.012 %
Rough edge shift on cooling by 300 K: 0.3 eV
Rough photoemission threshold 9.0 eV; relative permittivity 2.5
Photoemission potential limit, 104.8 nm: 2.831 V
Photoemission potential limit, 121.6 nm: 1.196 V
Film field at 104.8 nm limit: 0.1415 MV/cm
Surface charge at that limit: 0.03133 uC/cm2
Rough breakdown field: 5 MV/cm
```
